# Avrami exponent crossover from three to two with finite nucleation sites: a numerical check

```python
"""
Result under test: randomly placed sites (density N0) activate at rate nu and
their disc-shaped islands grow at constant edge speed v. The covered fraction is
1 - exp(-X), X = kappa*g(x), x = nu*t, kappa = pi*N0*v**2/nu**2,
g(x) = x**2 - 2*x + 2*(1 - exp(-x)).
The local Avrami exponent n = dlnX/dlnt falls from 3 (early) to 2 (late).
Lengths are in nm and times in deposition cycles unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq


def g(x):
    return x * x - 2 * x - 2 * np.expm1(-x)


def exponent(x):
    return 2 * x * (x + np.expm1(-x)) / g(x)


def log_slope(function, t, h=1e-4):
    up, down = t * (1 + h), t * (1 - h)
    return np.log(function(up) / function(down)) / np.log(up / down)


def solve_x(g_value):
    return brentq(lambda x: g(x) - g_value, 1e-3, 1e4)


def half_time(extended_area):
    return brentq(lambda t: extended_area(t) - np.log(2), 1.0, 5000.0)


# Parameters of the example
sites_cm2 = 1e11
N0 = sites_cm2 * 1e-14          # per nm^2
v = 0.1                         # nm per cycle
nu = 0.01                       # per cycle
kappa = np.pi * N0 * v**2 / nu**2


def X(t):
    return kappa * g(nu * t)


# Extended area from the definition, integrated over distance to the site
def X_by_distance(t):
    return quad(lambda d: 2 * np.pi * d * N0 * -np.expm1(-nu * (t - d / v)),
                0, v * t, epsabs=0, epsrel=1e-11)[0]


for t in (10.0, 100.0, 400.0, 2000.0):
    assert abs(X_by_distance(t) / X(t) - 1) < 1e-8
    assert abs(log_slope(X_by_distance, t) - exponent(nu * t)) < 1e-5


# Limits and monotonic fall, from moments of the activation-time distribution
def moment(k, x):
    return x**(k + 1) * quad(lambda s: np.exp(-x * s) * (1 - s)**k, 0, 1,
                             epsabs=0, epsrel=1e-11, limit=200)[0]


def exponent_by_moments(x):
    return 2 * x * moment(1, x) / moment(2, x)


early_coefficient = (3 - exponent_by_moments(0.01)) / 0.01
late_coefficient = (exponent_by_moments(1000.0) - 2) * 1000.0
assert abs(early_coefficient - 0.25) < 1e-3
assert abs(late_coefficient - 2) < 1e-2
x_grid = np.geomspace(0.01, 300, 100)
n_grid = np.array([exponent_by_moments(x) for x in x_grid])
middle_grid = np.array([x * moment(0, x) / moment(1, x) for x in x_grid])
assert np.all(np.diff(n_grid) < 0) and np.all((n_grid > 2) & (n_grid < 3))
assert np.all(np.diff(middle_grid) < 0)
assert np.all((middle_grid > 1) & (middle_grid < 2))

# Simulation on a periodic square; unit speed and unit activation rate
rng = np.random.default_rng(12345)
side, count, points, batch, batches = 20.0, 40, 60, 500, 8
sim_times = (1.0, 2.0, 4.0)


def torus_distance(a, b):
    d = np.abs(a[:, :, None, :] - b[:, None, :, :])
    d = np.minimum(d, side - d)
    return np.sqrt((d**2).sum(axis=-1))


def linear_radius(age):
    return age


def slowing_radius(age):
    return 2 * np.sqrt(np.clip(age, 0, None))


def unburied(site_distance, birth, radius):
    alive = np.ones(birth.shape, dtype=bool)
    for k in range(1, birth.shape[1]):
        reach = radius(birth[:, k:k + 1] - birth[:, :k])
        hit = alive[:, :k] & (site_distance[:, k, :k] <= reach)
        alive[:, k] = ~hit.any(axis=1)
    return alive


def covered(point_distance, birth, alive, radius, t):
    inside = point_distance <= radius(t - birth)[:, None, :]
    return (inside & alive[:, None, :]).any(axis=2)


bare = {t: [] for t in sim_times}
linear_mismatch = 0
slowing_mismatch = 0
for _ in range(batches):
    sites = rng.uniform(0, side, (batch, count, 2))
    probes = rng.uniform(0, side, (batch, points, 2))
    birth = np.sort(rng.exponential(1.0, (batch, count)), axis=1)
    site_distance = torus_distance(sites, sites)
    point_distance = torus_distance(probes, sites)
    everyone = np.ones(birth.shape, dtype=bool)
    real = unburied(site_distance, birth, linear_radius)
    for t in sim_times:
        true_cover = covered(point_distance, birth, real, linear_radius, t)
        all_cover = covered(point_distance, birth, everyone, linear_radius, t)
        linear_mismatch += np.count_nonzero(true_cover != all_cover)
        bare[t].extend(1 - true_cover.mean(axis=1))
    real = unburied(site_distance, birth, slowing_radius)
    t = sim_times[-1]
    true_cover = covered(point_distance, birth, real, slowing_radius, t)
    all_cover = covered(point_distance, birth, everyone, slowing_radius, t)
    slowing_mismatch += np.count_nonzero(true_cover != all_cover)
slowing_fraction = slowing_mismatch / (batch * batches * points)
assert linear_mismatch == 0
assert slowing_fraction > 1e-4

print(f"simulation: sites per periodic square = {count}")
print(f"simulation: number of squares = {batch * batches}")
for t in sim_times:
    sample = np.array(bare[t])
    mean, error = sample.mean(), sample.std(ddof=1) / np.sqrt(sample.size)
    X_sim = np.pi * count / side**2 * g(t)
    finite_prediction = (1 - X_sim / count)**count
    assert abs(mean - finite_prediction) < 4.5 * error
    print(f"nu t={t:.0f}: bare fraction sim {mean:.4f} +- {error:.4f}, "
          f"finite M {finite_prediction:.4f}, infinite {np.exp(-X_sim):.4f}")
print(f"points changed by buried sites, constant speed = {linear_mismatch}")
print(f"fraction changed, square-root growth = {slowing_fraction:.4f}")

# Width of the crossover compared with one measurable coverage curve
x_at = {n: brentq(lambda x: exponent(x) - n, 0.01, 1000)
        for n in (2.9, 2.5, 2.1)}
for n, x in x_at.items():
    print(f"nu t where exponent is {n} = {x:.3f}")
needed = g(x_at[2.1]) / g(x_at[2.9])
available = np.log(0.01) / np.log(0.99)
assert needed > available
print(f"growth factor of X from exponent 2.9 to 2.1 = {needed:.0f}")
print(f"growth factor of X from 1% to 99% coverage = {available:.0f}")
half_exponents = []
for k in (1e-3, 1.0, 1e3):
    x = solve_x(np.log(2) / k)
    half_exponents.append(exponent(x))
    print(f"kappa={k:g}: half coverage at nu t={x:.3f}, "
          f"exponent {half_exponents[-1]:.3f}")
assert half_exponents[0] < 2.1 and half_exponents[-1] > 2.9

# Worked example
print(f"site density = {sites_cm2:.1e} cm^-2")
print(f"site spacing 1/sqrt(N0) = {1 / np.sqrt(N0):.1f} nm")
print(f"edge speed = {v} nm/cycle")
print(f"activation rate = {nu} per cycle")
print(f"kappa = {kappa:.4f}")
times = {}
for theta in (0.01, 0.5, 0.99):
    x = solve_x(-np.log(1 - theta) / kappa)
    times[theta] = x / nu
    assert abs(1 - np.exp(-X_by_distance(x / nu)) - theta) < 1e-7
    print(f"coverage {theta:.2f}: {x / nu:.1f} cycles, nu t={x:.3f}, "
          f"exponent {exponent(x):.3f}")
chord = np.log(available) / np.log(times[0.99] / times[0.01])
t_half = times[0.5]
print(f"Avrami chord slope, 1% to 99% = {chord:.3f}")
print(f"oldest island radius at half coverage = {v * t_half:.1f} nm")
print(f"site fraction past activation time at half coverage = "
      f"{-np.expm1(-nu * t_half):.3f}")

# Neglected effect: nonzero starting radius, about one MgO layer spacing
r0 = 0.2


def X_start(t):
    return np.pi * N0 * quad(
        lambda s: nu * np.exp(-nu * s) * (r0 + v * (t - s))**2, 0, t)[0]


assert abs(log_slope(X_start, 1e-3) - 1) < 0.01
cycle_grid = np.arange(1.0, 401.0)
slopes = np.array([log_slope(X_start, t) for t in cycle_grid])
peak = int(np.argmax(slopes))
print(f"starting radius = {r0} nm")
print(f"with it: half coverage at {half_time(X_start):.1f} cycles")
print(f"with it: exponent at 1 cycle = {slopes[0]:.3f}")
print(f"with it: highest exponent {slopes[peak]:.3f} "
      f"at {cycle_grid[peak]:.0f} cycles")

# Neglected effect: activation and growth in whole cycles; an island first
# grows in the cycle after its site activates
whole = int(round(t_half))
k = np.arange(1, whole + 1)
X_steps = np.pi * N0 * v**2 * np.sum(
    -np.expm1(-nu) * np.exp(-nu * (k - 1)) * (whole - k)**2)
print(f"coverage at {whole} cycles: continuous {1 - np.exp(-X(whole)):.4f}, "
      f"whole cycles {1 - np.exp(-X_steps):.4f}")

# Neglected effect: aligned square footprints, half-width v times island age
t_square = half_time(lambda t: 4 / np.pi * X(t))
print(f"square footprints: half coverage at {t_square:.1f} cycles")

# Neglected effect: sites on a regular square lattice; with this mesh and
# time step the exponent is reliable only to about 0.01
spacing = 1 / np.sqrt(N0)
cell = (np.arange(40) + 0.5) / 40 * spacing
px, py = np.meshgrid(cell, cell)
offsets = np.arange(-3, 5) * spacing


def X_lattice(t):
    exposure = np.zeros_like(px)
    for sx in offsets:
        for sy in offsets:
            distance = np.hypot(px - sx, py - sy)
            exposure += np.clip(t - distance / v, 0, None)
    return -np.log(np.mean(np.exp(-nu * exposure)))


lattice_cover = 1 - np.exp(-X_lattice(t_half))
assert lattice_cover > 0.5
print(f"regular sites at {t_half:.1f} cycles: coverage {lattice_cover:.3f}, "
      f"exponent {log_slope(X_lattice, t_half, 1e-2):.3f}")


# Neglected effect: half the sites at 0.5*nu, half at 1.5*nu
def X_mixed(t):
    return sum(0.5 * np.pi * N0 * v**2 / rate**2 * g(rate * t)
               for rate in (0.5 * nu, 1.5 * nu))


t_mixed = half_time(X_mixed)
print(f"rates 0.5 nu and 1.5 nu: half coverage at {t_mixed:.1f} cycles, "
      f"exponent {log_slope(X_mixed, t_mixed):.3f}")

# Neglected effect: steady nucleation away from the sites
J = 0.1 * X(t_half) * 3 / (np.pi * v**2 * t_half**3)


def X_background(t):
    return X(t) + np.pi * J * v**2 * t**3 / 3


late_background = log_slope(X_background, 1000 / nu)
assert late_background > 2.9
print(f"background rate adding 10% to X at half coverage = "
      f"{J * 1e14:.2e} cm^-2 per cycle")
print(f"with it: exponent at {times[0.99]:.1f} cycles = "
      f"{log_slope(X_background, times[0.99]):.3f}")
print(f"with it: formal exponent at nu t=1000 = {late_background:.3f}")

# Neglected effect: temperature drift with an assumed Arrhenius barrier
temperature, drift, barrier = 500.0, 5.0, 1.0
factor = np.exp(barrier * constants.e / constants.k
                * (1 / temperature - 1 / (temperature + drift)))
hot_rate = nu * factor
t_hot = half_time(lambda t: np.pi * N0 * v**2 / hot_rate**2 * g(hot_rate * t))
print(f"temperature = {temperature:.0f} K, drift = {drift:.0f} K, "
      f"assumed barrier = {barrier:.1f} eV")
print(f"drift multiplies activation rate by {factor:.3f}")
print(f"after drift: half coverage at {t_hot:.1f} cycles")

# Neglected effect: fixed, finite number of sites in a closed periodic square
# of one square micrometre, not a field of view cut from a larger film
M_field = N0 * 1e6
finite_shift = np.exp(-X(t_half)) - (1 - X(t_half) / M_field)**M_field
print(f"sites in one square micrometre = {M_field:.0f}")
print(f"mean coverage shift from finite site number = {finite_shift:.2e}")

print("done: every assertion held")
```

It prints:

```
simulation: sites per periodic square = 40
simulation: number of squares = 4000
nu t=1: bare fraction sim 0.9204 +- 0.0006, finite M 0.9203, infinite 0.9203
nu t=2: bare fraction sim 0.5794 +- 0.0012, finite M 0.5787, infinite 0.5808
nu t=4: bare fraction sim 0.0381 +- 0.0006, finite M 0.0384, infinite 0.0437
points changed by buried sites, constant speed = 0
fraction changed, square-root growth = 0.0035
nu t where exponent is 2.9 = 0.426
nu t where exponent is 2.5 = 3.099
nu t where exponent is 2.1 = 19.888
growth factor of X from exponent 2.9 to 2.1 = 15361
growth factor of X from 1% to 99% coverage = 458
kappa=0.001: half coverage at nu t=27.309, exponent 2.073
kappa=1: half coverage at nu t=1.420, exponent 2.712
kappa=1000: half coverage at nu t=0.129, exponent 2.968
site density = 1.0e+11 cm^-2
site spacing 1/sqrt(N0) = 31.6 nm
edge speed = 0.1 nm/cycle
activation rate = 0.01 per cycle
kappa = 0.3142
coverage 0.01: 47.6 cycles, nu t=0.476, exponent 2.889
coverage 0.50: 219.5 cycles, nu t=2.195, exponent 2.600
coverage 0.99: 469.8 cycles, nu t=4.698, exponent 2.376
Avrami chord slope, 1% to 99% = 2.676
oldest island radius at half coverage = 22.0 nm
site fraction past activation time at half coverage = 0.889
starting radius = 0.2 nm
with it: half coverage at 217.5 cycles
with it: exponent at 1 cycle = 1.417
with it: highest exponent 2.769 at 51 cycles
coverage at 220 cycles: continuous 0.5019, whole cycles 0.4998
square footprints: half coverage at 200.2 cycles
regular sites at 219.5 cycles: coverage 0.642, exponent 3.386
rates 0.5 nu and 1.5 nu: half coverage at 225.5 cycles, exponent 2.570
background rate adding 10% to X at half coverage = 6.26e+07 cm^-2 per cycle
with it: exponent at 469.8 cycles = 2.457
with it: formal exponent at nu t=1000 = 2.954
temperature = 500 K, drift = 5 K, assumed barrier = 1.0 eV
drift multiplies activation rate by 1.258
after drift: half coverage at 208.6 cycles
sites in one square micrometre = 1000
mean coverage shift from finite site number = 1.20e-04
done: every assertion held
```
